# Internal and terminal butenes from a secondary butyl group: a program that tests the result

```python
"""Internal alkene share from beta-hydrogen elimination of a sec-butyl group.

Result under test: x = 2 exp(D/kT) / (3 + 2 exp(D/kT)), about 66 percent
for D = 4 kJ/mol and T = 450 K.
x: internal share of the alkene first formed (2-butene, cis plus trans)
D: amount by which the activation free energy PER HYDROGEN is lower
   for an internal beta hydrogen than for a terminal one
kT: thermal energy. Energies are in eV, pressures in Torr, times in s.
The independent road is a kinetic network of rotational poses.
Barriers, pressures and frequencies are rough illustrative values,
not data for a particular compound. All rate constants are thermal
(high-pressure limit), which assumes enough collisions, for example
with a carrier gas. Without them the reaction at low pressure is
slower and the share can shift.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

K_B = const.k / const.e
H_PLANCK = const.h / const.e
TORR_PER_BAR = 1.0e5 / (const.atm / 760.0)

temperature = 450.0
preference = 4000.0 / (const.N_A * const.e)
barrier_terminal = 1.2
kT = K_B * temperature


def count_beta_hydrogens():
    """Count terminal and internal beta hydrogens from the connectivity."""
    bonds = [("M", "C2"), ("C1", "C2"), ("C2", "C3"), ("C3", "C4")]
    neighbours = {}
    for a, b in bonds:
        neighbours.setdefault(a, []).append(b)
        neighbours.setdefault(b, []).append(a)
    counts = {"terminal": 0, "internal": 0}
    alpha = neighbours["M"][0]
    for beta in neighbours[alpha]:
        if beta == "M":
            continue
        kind = "terminal" if len(neighbours[beta]) == 1 else "internal"
        counts[kind] += 4 - len(neighbours[beta])
    return counts["terminal"], counts["internal"]


n_terminal, n_internal = count_beta_hydrogens()
assert (n_terminal, n_internal) == (3, 2)


def share_formula(D, T):
    weight = n_internal * np.exp(D / (K_B * T))
    return weight / (n_terminal + weight)


def share_network(D, T, rotation_barrier=0.3, split=0.0, start=0):
    """Elimination probabilities from a network of six poses.

    Pose 0 is idle; poses 1-3 hold a terminal and 4-5 an internal
    hydrogen near the metal. Transition-state energies are measured
    from the idle pose.
    """
    thermal = K_B * T
    prefactor = thermal / H_PLANCK
    pose_energy = np.array([0.0, 0.01, 0.01, 0.01, 0.04, 0.07])
    ts_energy = np.array([barrier_terminal] * 3 + [
        barrier_terminal - D - split / 2,
        barrier_terminal - D + split / 2])
    eliminate = np.zeros(6)
    eliminate[1:] = prefactor * np.exp(
        -(ts_energy - pose_energy[1:]) / thermal)
    generator = np.zeros((6, 6))
    for pose in range(1, 6):
        generator[0, pose] = prefactor * np.exp(-rotation_barrier / thermal)
        generator[pose, 0] = prefactor * np.exp(
            -(rotation_barrier - pose_energy[pose]) / thermal)
    loss = generator.sum(axis=1) + eliminate
    generator -= np.diag(loss)
    initial = np.zeros(6)
    initial[start] = 1.0
    time_in_pose = np.linalg.solve(-generator.T, initial)
    yields = time_in_pose * eliminate
    return yields[4:].sum() / yields.sum()


# Main result, including independence of the starting pose.
x = share_formula(preference, temperature)
x_network = share_network(preference, temperature)
for first_pose in (0, 1, 5):
    trial = share_network(preference, temperature, start=first_pose)
    assert abs(trial - x) < 1e-4  # limited by the spread of the rates
assert round(100 * x_network) == 66
assert abs(share_network(0.0, temperature) - 0.4) < 1e-4

# Slow rotation must break the formula.
x_slow = share_network(preference, temperature, rotation_barrier=1.3)
assert abs(x_slow - x) > 0.1

# Slopes and equal-share temperature.
slope_D = x * (1 - x) / kT
slope_T = -x * (1 - x) * preference / (kT * temperature)
dD, dT = 0.001, 5.0
numeric_D = (share_network(preference + dD, temperature)
             - share_network(preference - dD, temperature)) / (2 * dD)
numeric_T = (share_network(preference, temperature + dT)
             - share_network(preference, temperature - dT)) / (2 * dT)
assert abs(numeric_D / slope_D - 1) < 0.01
assert abs(numeric_T / slope_T - 1) < 0.01
T_equal = preference / (K_B * np.log(n_terminal / n_internal))
assert abs(share_network(preference, T_equal) - 0.5) < 2e-3

# Unequal barriers of the two internal hydrogens, mean held fixed.
split = 0.03
x_split = share_network(preference, temperature, split=split)
ratio = x / (1 - x)
ratio_split = ratio * np.cosh(split / (2 * kT))
assert abs(x_split - ratio_split / (1 + ratio_split)) < 1e-4


def tunnelling_factor(height, quantum, floor=1e-6):
    """Thermal transmission of a symmetric Eckart barrier over classical.

    quantum is hbar times the magnitude of the barrier frequency.
    """
    energy = np.linspace(floor, height + 30 * kT, 40001)
    a = 2 * np.pi * np.sqrt(energy * height) / quantum
    d = np.pi / 2 * np.sqrt(16 * height**2 / quantum**2 - 1)
    transmission = 1 / (1 + (np.cosh(d) / np.sinh(a))**2)
    integrand = transmission * np.exp((height - energy) / kT) / kT
    return np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(energy))


quantum_t, quantum_i = 0.12, 0.11
reaction_enthalpy = 0.9
kappa_t = tunnelling_factor(barrier_terminal, quantum_t)
kappa_i = tunnelling_factor(barrier_terminal - preference, quantum_i)
half_u = quantum_t / (2 * kT)
# A finite barrier differs slightly from an endless parabola.
assert abs(kappa_t / (half_u / np.sin(half_u)) - 1) < 0.05
kappa_floor = tunnelling_factor(barrier_terminal, quantum_t,
                                floor=reaction_enthalpy)
assert abs(kappa_floor / kappa_t - 1) < 0.01
ratio_tunnel = ratio * kappa_i / kappa_t
x_tunnel = ratio_tunnel / (1 + ratio_tunnel)

# Re-addition: rate equations with detailed balance for sec-butyl.
# Loss of 1-butene to n-butyl, where included, is taken as irreversible.
rate_one = kT / H_PLANCK * np.exp(-barrier_terminal / kT)
rate_t = n_terminal * rate_one
rate_i = n_internal * rate_one * np.exp(preference / kT)
reaction_entropy = 1.3e-3
K_t = TORR_PER_BAR * np.exp(
    -(reaction_enthalpy - temperature * reaction_entropy) / kT)
gap_trans, gap_cis = 0.07, 0.05
equilibrium_ratio = np.exp(gap_trans / kT) + np.exp(gap_cis / kT)
K_i = K_t * equilibrium_ratio
x_equilibrium = equilibrium_ratio / (1 + equilibrium_ratio)
normal_gain = 0.1


def share_with_readdition(pressure, duration, normal_factor, readd=1.0):
    """Return internal share of free alkene and fraction of butyl left."""
    def change(_, y):
        butyl, terminal, internal = y
        hydride = terminal + internal
        back_t = readd * rate_t / K_t * terminal * hydride
        back_i = readd * rate_i / K_i * internal * hydride
        return [-(rate_t + rate_i) * butyl + back_t + back_i,
                rate_t * butyl - (1 + normal_factor) * back_t,
                rate_i * butyl - back_i]
    run = solve_ivp(change, (0, duration), [pressure, 0.0, 0.0],
                    method="Radau", rtol=1e-8, atol=1e-12)
    assert run.success
    butyl, terminal, internal = run.y[:, -1]
    return internal / (terminal + internal), butyl / pressure


pressure, residence = 0.01, 0.1
x_once, left = share_with_readdition(pressure, residence, 0.0, readd=0.0)
assert abs(x_once - x) < 1e-5
x_readd, _ = share_with_readdition(
    pressure, residence, np.exp(normal_gain / kT))
assert abs(x_readd - x) < 0.02
closed_pressure, closed_time = 1.0, 1000.0
x_closed, _ = share_with_readdition(closed_pressure, closed_time, 0.0)
assert abs(x_closed - x_equilibrium) < 1e-3
assert abs(x_closed - x) > 0.1

# Other reading and rounding window.
x_route = 1 / (1 + np.exp(-preference / kT))
window = [kT * np.log(n_terminal / n_internal * s / (1 - s))
          for s in (0.655, 0.665)]
assert window[0] < preference < window[1]
error_D, error_T = 0.01, 20.0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Terminal beta hydrogens", n_terminal)
show("Internal beta hydrogens", n_internal)
show("Temperature", temperature, "K")
show("Preference per hydrogen", preference, "eV")
show("Preference, converted", preference * const.N_A * const.e / 1000,
     "kJ/mol")
show("Thermal energy kT", kT, "eV")
show("Preference over kT", preference / kT)
show("Boltzmann factor", np.exp(preference / kT))
show("Internal to terminal ratio", ratio)
show("Internal share, formula", 100 * x, "percent")
show("Internal share, pose network", 100 * x_network, "percent")
show("Share with zero preference", 100 * share_network(0, temperature),
     "percent")
show("Share if preference is per whole route", 100 * x_route, "percent")
show("Lowest preference rounding to 66 percent", window[0], "eV")
show("Highest preference rounding to 66 percent", window[1], "eV")
show("Equal-share temperature", T_equal, "K")
show("Slope with preference", slope_D, "per eV")
show("Slope with temperature", slope_T, "per K")
show("Terminal barrier (rough)", barrier_terminal, "eV")
show("Rate through one terminal hydrogen", rate_one, "1/s", 2)
show("Mean life of the butyl", 1 / (rate_t + rate_i), "s", 2)
show("Share with slow rotation, barrier 1.3 eV", 100 * x_slow, "percent")
show("Preference error tried", error_D, "eV")
show("Share at lower preference", 100 * share_formula(
    preference - error_D, temperature), "percent")
show("Share at higher preference", 100 * share_formula(
    preference + error_D, temperature), "percent")
show("Temperature change tried", error_T, "K")
show("Share at lower temperature", 100 * share_formula(
    preference, temperature - error_T), "percent")
show("Share at higher temperature", 100 * share_formula(
    preference, temperature + error_T), "percent")
show("Splitting of internal barriers (rough)", split, "eV")
show("Share with split barriers", 100 * x_split, "percent")
show("Terminal barrier quantum (rough)", quantum_t, "eV")
show("Internal barrier quantum (rough)", quantum_i, "eV")
show("Terminal tunnelling factor", kappa_t)
show("Internal tunnelling factor", kappa_i)
show("Terminal factor above product level only", kappa_floor)
show("Share with tunnelling", 100 * x_tunnel, "percent")
show("Elimination enthalpy (rough)", reaction_enthalpy, "eV")
show("Elimination entropy (rough)", reaction_entropy, "eV/K")
show("Terminal equilibrium constant", K_t, "Torr", 2)
show("Trans-2-butene below 1-butene (rough free energy)", gap_trans, "eV")
show("Cis-2-butene below 1-butene (rough free energy)", gap_cis, "eV")
show("Barrier gain for n-butyl formation (rough)", normal_gain, "eV")
show("Precursor pressure", pressure, "Torr")
show("Time in hot zone", residence, "s")
show("Butyl reacted in hot zone, enough collisions, no re-addition", 100 * (1 - left),
     "percent", 2)
show("Share with re-addition", 100 * x_readd, "percent")
show("Closed-run pressure", closed_pressure, "Torr")
show("Closed-run time", closed_time, "s")
show("Share after closed run", 100 * x_closed, "percent")
show("Alkene equilibrium share", 100 * x_equilibrium, "percent")
print("all tests passed")
```

Printed output:

```
Terminal beta hydrogens: 3
Internal beta hydrogens: 2
Temperature: 450 K
Preference per hydrogen: 0.04146 eV
Preference, converted: 4 kJ/mol
Thermal energy kT: 0.03878 eV
Preference over kT: 1.069
Boltzmann factor: 2.913
Internal to terminal ratio: 1.942
Internal share, formula: 66.01 percent
Internal share, pose network: 66.01 percent
Share with zero preference: 40 percent
Share if preference is per whole route: 74.44 percent
Lowest preference rounding to 66 percent: 0.04058 eV
Highest preference rounding to 66 percent: 0.04231 eV
Equal-share temperature: 1187 K
Slope with preference: 5.786 per eV
Slope with temperature: -0.0005331 per K
Terminal barrier (rough): 1.2 eV
Rate through one terminal hydrogen: 0.34 1/s
Mean life of the butyl: 0.33 s
Share with slow rotation, barrier 1.3 eV: 41.14 percent
Preference error tried: 0.01 eV
Share at lower preference: 60.01 percent
Share at higher preference: 71.53 percent
Temperature change tried: 20 K
Share at lower temperature: 67.11 percent
Share at higher temperature: 64.98 percent
Splitting of internal barriers (rough): 0.03 eV
Share with split barriers: 67.63 percent
Terminal barrier quantum (rough): 0.12 eV
Internal barrier quantum (rough): 0.11 eV
Terminal tunnelling factor: 1.549
Internal tunnelling factor: 1.439
Terminal factor above product level only: 1.549
Share with tunnelling: 64.34 percent
Elimination enthalpy (rough): 0.9 eV
Elimination entropy (rough): 0.0013 eV/K
Terminal equilibrium constant: 0.22 Torr
Trans-2-butene below 1-butene (rough free energy): 0.07 eV
Cis-2-butene below 1-butene (rough free energy): 0.05 eV
Barrier gain for n-butyl formation (rough): 0.1 eV
Precursor pressure: 0.01 Torr
Time in hot zone: 0.1 s
Butyl reacted in hot zone, enough collisions, no re-addition: 26 percent
Share with re-addition: 66.14 percent
Closed-run pressure: 1 Torr
Closed-run time: 1000 s
Share after closed run: 90.66 percent
Alkene equilibrium share: 90.66 percent
all tests passed
```
